# Exponential decay of k-mesh error in a smeared one-dimensional metal: a numerical check

```python
# Result under test (Hartree units, hbar = kB = 1, one spin channel):
# for a 1D metal of period a with a single root pair lam, 1/lam at each energy
# (nearest-neighbour chain with N >= 2, or a local potential; with further hopping or
# several coupled bands the sum runs over all roots with |lam| < 1 at each n, and N
# must exceed the hopping range in cells),
# mesh k_j = (2 pi j + theta)/L, L = N a, Fermi-Dirac
# temperature T, the mesh error of the grand potential per length omega is
#   d_omega = -(2T/L) Re sum_{n>=0} ln(1 - 2 cos(theta) lam_n^N + lam_n^(2N))
#           ~ (4T/L) cos(theta) cos(L Re k*) exp(-kappa L),
# lam_n = exp(i k a) at energy mu + i(2n+1) pi T, k* = complex band root at n = 0,
# kappa = Im k* = pi T/vF - (pi T)^3 k'''(mu)/6 + O(T^5), k(e) the inverse band.
# Chain: e(k) = -2 t cos(k a). n = density, s = entropy per length, chi = dn/dmu.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import roots_legendre, expit, lambertw
from scipy.optimize import brentq
from scipy.integrate import solve_ivp

pi = np.pi
mp.mp.dps = 60
HA_EV = sc.physical_constants['Hartree energy in eV'][0]
HA_K = sc.physical_constants['hartree-kelvin relationship'][0]
BOHR_A = sc.physical_constants['Bohr radius'][0] * 1e10
t, a, mu, T = 0.05, 5.0, -0.03, 0.004

def band(k):
    return -2 * t * np.cos(k * a)

def integrands(e, m, temp):
    y = (e - m) / temp
    f = expit(-y)
    lg = np.logaddexp(0, -y)
    return np.array([-temp * lg, f, lg + y * f, f * (1 - f) / temp])  # omega,n,s,chi

def mesh(N, theta, m, temp):
    k = (2 * pi * np.arange(N) + theta) / (N * a)
    return integrands(band(k), m, temp).mean(axis=1) / a

def small_root(c):  # root of lam + 1/lam = 2c with |lam| < 1
    r = np.sqrt(c * c - 1 + 0j)
    return 1 / np.where(abs(c + r) > abs(c - r), c + r, c - r)

def kstar(m, temp):
    return complex(-1j * np.log(small_root(-(m + 1j * pi * temp) / (2 * t))) / a)

def log_formula(lam, N, theta, temp):
    D = 1 - 2 * np.cos(theta) * lam**N + lam**(2 * N)
    return -2 * temp / (N * a) * np.log(np.abs(D)).sum()

# zone integrals by Gauss-Legendre, checked against a very fine mesh
gx, gw = roots_legendre(800)
gk, gw = (gx + 1) * pi / (2 * a), gw * pi / (2 * a)
gval = integrands(band(gk), mu, T)
ref = mesh(4096, 0.0, mu, T)
assert np.allclose(gval @ gw / pi, ref, rtol=1e-11, atol=0)

# Poisson: density error equals the density matrix summed over supercell images
for th in (0.0, pi, 1.0):
    img = sum(2 * np.cos(m * th) * (gval[1] * np.cos(gk * m * 10 * a)) @ gw / pi
              for m in range(1, 21))
    assert abs(mesh(10, th, mu, T)[1] - ref[1] - img) < 1e-11

# product over mesh energies
z = 0.013 + 0.021j
lz = small_root(-z / (2 * t))
prod = np.prod(z - band((2 * pi * np.arange(7) + 0.8) / (7 * a)))
assert abs(prod / ((-t / lz)**7 * (1 - 2 * np.cos(0.8) * lz**7 + lz**14)) - 1) < 1e-12

# exact Matsubara formula against direct sums
lam_n = small_root(-(mu + 1j * pi * T * (2 * np.arange(20000) + 1)) / (2 * t))
for N in (6, 10, 25):
    for th in (0.0, pi, 1.0):
        assert abs(mesh(N, th, mu, T)[0] - ref[0] - log_formula(lam_n, N, th, T)) < 1e-14

# expansion of the pole position
kF = np.arccos(-mu / (2 * t)) / a
vF = 2 * t * a * np.sin(kF * a)
e2, e3 = 2 * t * a**2 * np.cos(kF * a), -2 * t * a**3 * np.sin(kF * a)
k2, k3 = -e2 / vF**3, (3 * e2**2 - vF * e3) / vF**5
inv = lambda e: mp.acos(-e / (2 * t)) / a
assert abs(mp.diff(inv, mu, 2) / k2 - 1) < 1e-12
assert abs(mp.diff(inv, mu, 3) / k3 - 1) < 1e-12
ks = kstar(mu, T)
kap = ks.imag
assert abs(band(ks) - (mu + 1j * pi * T)) < 1e-15
rem = lambda u: kstar(mu, u).imag - pi * u / vF + (pi * u)**3 * k3 / 6
ratio5 = rem(T) / rem(T / 2)
assert 29 < ratio5 < 33
assert abs((ks.real - kF) / (-(pi * T)**2 * k2 / 2) - 1) < 0.05

# single-pole terms; neglected terms are of relative size exp(-kappa L)
def poles(N, th):
    ph, vs, c = np.exp(1j * ks * N * a), 2 * t * a * np.sin(ks * a), np.cos(th)
    dw = 4 * T / (N * a) * c * ph.real
    return dw, 4 * T * c * (ph / vs).imag, -dw + 4 * pi * T**2 * c * (ph / vs).real
for N in (60, 71, 80):
    for th in (0.0, pi):
        d, p, q2 = mesh(N, th, mu, T) - ref, poles(N, th), np.exp(-2 * kap * N * a)
        assert abs(d[0] - p[0]) < 2 * q2 * 4 * T / (N * a) + 1e-16
        assert abs(d[1] - p[1]) < 2 * q2 * 4 * T / vF
        assert abs(T * d[2] - p[2]) < 3 * q2 * 4 * pi * T**2 / vF

# decay rate measured from four consecutive high-precision mesh sums
def measured_rate(levels, m, theta):
    def w(N, th):
        tot = mp.mpf(0)
        for j in range(N):
            for e in levels(mp.cos((2 * mp.pi * j + th) / N)):
                tot += mp.log(1 + mp.exp((m - e) / T))
        return tot / N
    w0 = w(1000, 0)
    u = [N * (w(N, theta) - w0) for N in range(200, 204)]
    return float(-mp.log((u[2]**2 - u[1] * u[3]) / (u[1]**2 - u[0] * u[2])) / (2 * a))
chain = lambda c: [-2 * mp.mpf(t) * c]
kap_meas = measured_rate(chain, mp.mpf(mu), 0)
assert abs(kap_meas / kap - 1) < 1e-8
assert abs(kap_meas / (pi * T / vF) - 1) < 0.01
kap_quarter = measured_rate(chain, mp.mpf(mu), mp.pi / 2)
assert abs(kap_quarter / (2 * kap) - 1) < 1e-8
kap_edge = measured_rate(chain, -2 * mp.mpf(t), 0)
mstar = 1 / (2 * t * a**2)
assert abs(kap_edge / kstar(-2 * t, T).imag - 1) < 1e-8
assert abs(kap_edge / np.sqrt(pi * mstar * T) - 1) < 0.02

# ladder [[-2 t c, w], [w, -2 t2 c]], c = cos(ka): the fastest band
# sets the decay rate, the branch points of the bands do not
t2, w = 0.025, 0.002
def ladder(c, sq=mp.sqrt):
    mean, r = -(t + t2) * c, sq(((t - t2) * c)**2 + w * w)
    return [mean - r, mean + r]
ladder_mp = lambda c: ladder(c)
kap_lad = measured_rate(ladder_mp, mp.mpf(mu), 0)
z0 = mu + 1j * pi * T
croots = np.roots([4 * t * t2, 2 * z0 * (t + t2), z0**2 - w**2])
kap_det = np.sort(-np.log(np.abs(small_root(croots))) / a)
kap_branch = np.arcsinh(w / (t - t2)) / a
vel = []
for b in (0, 1):
    eb = lambda k: ladder(np.cos(k * a), np.sqrt)[b]
    kb = brentq(lambda k: eb(k) - mu, 0, pi / (2 * a))
    vel.append((eb(kb + 1e-5) - eb(kb - 1e-5)) / 2e-5)
assert abs(kap_lad / kap_det[0] - 1) < 1e-7
assert abs(kap_lad / (pi * T / max(vel)) - 1) < 0.02
assert kap_branch < 0.7 * kap_lad and kap_lad < 0.6 * pi * T / min(vel)

# potential 2 V1 cos(2 pi x/a): plane waves against the ODE discriminant
V1, muP = 0.05, 0.08
G = 2 * pi / a * np.arange(-10, 11)
off = V1 * (np.eye(21, k=1) + np.eye(21, k=-1))
pw = lambda ks_: np.linalg.eigvalsh(np.array([np.diag((k + G)**2 / 2) + off for k in ks_]))
def omega_pw(N, th):
    k = (2 * pi * (np.arange(N) - N // 2) + th) / (N * a)
    return integrands(pw(k), muP, T)[0].sum() / (N * a)
def half_disc(zz):
    def rhs(x, y):
        g = 2 * (2 * V1 * np.cos(2 * pi * x / a) - zz)
        return [y[1], g * y[0], y[3], g * y[2]]
    y = solve_ivp(rhs, (0, a), np.array([1, 0, 0, 1], complex), method='DOP853',
                  rtol=1e-12, atol=1e-14).y[:, -1]
    return (y[0] + y[3]) / 2
lamP = small_root(np.array([half_disc(muP + 1j * pi * T * (2 * n + 1)) for n in range(12)]))
wP = omega_pw(400, 0.0)
for N in (12, 20):
    for th in (0.0, pi):
        assert abs(omega_pw(N, th) - wP - log_formula(lamP, N, th, T)) < 1e-11
kP = brentq(lambda k: pw([k])[0, 0] - muP, 0, pi / a)
vP = (pw([kP + 1e-4])[0, 0] - pw([kP - 1e-4])[0, 0]) / 2e-4
kapP = -np.log(abs(lamP[0])) / a
assert abs(kapP / (pi * T / vP) - 1) < 0.03

# linear-band sinh formula across the crossover, and the zero-temperature limit
def linear(N, th, temp):
    L, m = N * a, np.arange(1, 41)
    x = pi * temp * L / vF
    return 2 * temp / L * np.sum(np.cos(m * th) * np.cos(m * kF * L) / (m * np.sinh(m * x)))
Tl = T / 8
refl = mesh(16384, 0.0, mu, Tl)[0]
for N in (60, 150, 320):
    for th in (0.0, pi):
        env = 2 * Tl / (N * a * np.sinh(pi * Tl * N * a / vF))
        assert abs(mesh(N, th, mu, Tl)[0] - refl - linear(N, th, Tl)) < 0.03 * env
w_zero = (-4 * t * np.sin(kF * a) / a - 2 * mu * kF) / (2 * pi)
mesh_zero = lambda N: np.minimum(band(2 * pi * np.arange(N) / (N * a)) - mu, 0).mean() / a
mm = np.arange(1, 20001)
for N in (2001, 2002, 2003, 2004):
    scaled = (mesh_zero(N) - w_zero) * pi * (N * a)**2 / vF
    assert abs(scaled - 2 * np.sum(np.cos(mm * kF * N * a) / mm**2.0)) < 0.03

# fixed electron number
N0 = 40
m0 = mesh(N0, 0.0, mu, T)
d0, p0 = m0 - ref, poles(N0, 0.0)
muN = brentq(lambda m: mesh(N0, 0.0, m, T)[1] - ref[1], mu - 0.01, mu + 0.01, xtol=1e-16)
df = mesh(N0, 0.0, muN, T)[0] - ref[0] + (muN - mu) * ref[1]
second = d0[1]**2 / (2 * m0[3])
assert abs(df - d0[0] - second) < 0.02 * second

# smearing bias (sixth-order term is about 1e-9) and the mesh at which the error
# envelope for |cos(theta)| = 1 reaches tol (single coarser meshes can meet tol too)
c4 = 7 * pi**3 / 360 * k3 * T**4
bias, bias_x = ref[0] - w_zero, ref[0] + T * ref[2] / 2 - w_zero
assert abs(bias + pi * T**2 / (6 * vF) + c4) < 3e-9
assert abs(bias_x - c4) < 5e-9
tol, table = 1e-6, []
for temp in (0.002, 0.004, 0.008):
    ka = kstar(mu, temp).imag * a
    Nreq = int(np.ceil(lambertw(4 * temp * ka / tol).real / ka))
    r = mesh(8192, 0.0, mu, temp)
    err = lambda N: a * abs(mesh(N, 0.0, mu, temp)[0] - r[0])
    assert max(err(N) for N in range(Nreq, Nreq + 40)) < 1.01 * tol
    assert max(err(N) for N in range(Nreq - 8, Nreq)) > tol
    table.append((temp, ka / a, pi * temp / vF, Nreq, a * (r[0] - w_zero),
                  a * (r[0] + temp * r[2] / 2 - w_zero)))

L0 = N0 * a
print(f"chain: t = {t} Ha, a = {a} bohr, mu = {mu} Ha")
print(f"T = {T} Ha = {T*HA_EV:.4f} eV = {T*HA_K:.0f} K")
print(f"kF = {kF:.6f} 1/bohr, vF = {vF:.6f} Ha bohr")
print(f"e'' = {e2:.4f} Ha bohr^2, e''' = {e3:.4f} Ha bohr^3")
print(f"k'' = {k2:.4f} 1/(bohr Ha^2), k''' = {k3:.2f} 1/(bohr Ha^3)")
print(f"electrons per cell = {a*ref[1]:.6f}")
print(f"Re k* = {ks.real:.6f} 1/bohr, Re k* - kF = {ks.real-kF:.3e} 1/bohr")
print(f"-(pi T)^2 k''/2 = {-(pi*T)**2*k2/2:.3e} 1/bohr")
print(f"pi T/vF = {pi*T/vF:.7f} 1/bohr")
print(f"cubic term (pi T)^3 k'''/6 = {(pi*T)**3*k3/6:.3e} 1/bohr")
print(f"kappa to third order = {pi*T/vF-(pi*T)**3*k3/6:.7f} 1/bohr")
print(f"kappa = Im k* = {kap:.7f}, measured = {kap_meas:.7f} 1/bohr")
print(f"remainder ratio T to T/2 = {ratio5:.2f}")
print(f"decay length 1/kappa = {1/kap:.2f} bohr = {BOHR_A/kap:.2f} angstrom")
print(f"k-points per decade ln10/(kappa a) = {np.log(10)/(kap*a):.2f}")
print(f"T/(level spacing) per decade = {np.log(10)/(2*pi**2):.4f}")
print(f"theta = pi/2: measured rate = {kap_quarter:.7f} 1/bohr")
print(f"band edge: m* = {mstar:.2f}, sqrt(pi m* T) = {np.sqrt(pi*mstar*T):.5f} 1/bohr")
print(f"band edge: measured rate = {kap_edge:.5f} 1/bohr")
print(f"ladder: t2 = {t2} Ha, w = {w} Ha, v = {max(vel):.4f}, {min(vel):.4f} Ha bohr")
print(f"ladder: pi T/v = {pi*T/max(vel):.5f}, {pi*T/min(vel):.5f} 1/bohr")
print(f"ladder: roots Im k = {kap_det[0]:.6f}, {kap_det[1]:.6f} 1/bohr")
print(f"ladder: measured = {kap_lad:.6f}, branch point = {kap_branch:.6f} 1/bohr")
print(f"potential: V1 = {V1} Ha, mu = {muP} Ha, vF = {vP:.5f} Ha bohr")
print(f"potential: kappa = {kapP:.6f}, pi T/vF = {pi*T/vP:.6f} 1/bohr")
print(f"potential N = 20: direct = {a*(omega_pw(20,0.0)-wP):.6e} Ha/cell")
print(f"potential N = 20: formula = {a*log_formula(lamP,20,0.0,T):.6e} Ha/cell")
print(f"chain N = {N0}, theta = 0: L = {L0:.0f} bohr, spacing vF dk = {vF*2*pi/L0:.5f} Ha")
print(f"  pi T L/vF = {pi*T*L0/vF:.4f}, kappa L = {kap*L0:.4f}")
print(f"  exp(-kappa L) = {np.exp(-kap*L0):.4e}, cos(L Re k*) = {np.cos(ks.real*L0):.4f}")
print(f"  envelope 4T/N exp(-kappa L) = {4*T/N0*np.exp(-kap*L0):.4e} Ha/cell")
print(f"  d_omega direct = {a*d0[0]:.4e} Ha/cell = {a*d0[0]*HA_EV*1e3:.4f} meV/cell")
print(f"  d_omega pole = {a*p0[0]:.4e}, linear band = {a*linear(N0,0.0,T):.4e} Ha/cell")
print(f"  d_n direct = {a*d0[1]:.4e}, pole = {a*p0[1]:.4e} electrons/cell")
print(f"  T d_s direct = {a*T*d0[2]:.4e}, pole = {a*p0[2]:.4e} Ha/cell")
print(f"  chi_N = {a*m0[3]:.4f} 1/(Ha cell), mu shift = {muN-mu:.4e} Ha")
print(f"  d_f = {a*df:.4e}, d_n^2/(2 chi_N) = {a*second:.4e} Ha/cell")
print(f"  T = 0 error = {a*(mesh_zero(N0)-w_zero):.4e}, bound = {a*pi*vF/(3*L0**2):.4e} Ha/cell")
print(f"bias of omega = {a*bias:.4e}, -pi T^2 a/(6 vF) = {-a*pi*T**2/(6*vF):.4e} Ha/cell")
print(f"bias of omega + Ts/2 = {a*bias_x:.3e}, T^4 term = {a*c4:.3e} Ha/cell")
print(f"tolerance = {tol:.0e} Ha/cell")
for row in table:
    print(f"T = {row[0]} Ha: kappa = {row[1]:.5f}, pi T/vF = {row[2]:.5f} 1/bohr, N = {row[3]}")
    print(f"  bias omega = {row[4]:.3e}, bias omega + Ts/2 = {row[5]:.3e} Ha/cell")
print("ALL CHECKS PASSED")
```

Printed output:

```
chain: t = 0.05 Ha, a = 5.0 bohr, mu = -0.03 Ha
T = 0.004 Ha = 0.1088 eV = 1263 K
kF = 0.253221 1/bohr, vF = 0.476970 Ha bohr
e'' = 0.7500 Ha bohr^2, e''' = -11.9242 Ha bohr^3
k'' = -6.9118 1/(bohr Ha^2), k''' = 298.75 1/(bohr Ha^3)
electrons per cell = 0.402717
Re k* = 0.253758 1/bohr, Re k* - kF = 5.376e-04 1/bohr
-(pi T)^2 k''/2 = 5.457e-04 1/bohr
pi T/vF = 0.0263463 1/bohr
cubic term (pi T)^3 k'''/6 = 9.881e-05 1/bohr
kappa to third order = 0.0262475 1/bohr
kappa = Im k* = 0.0262487, measured = 0.0262487 1/bohr
remainder ratio T to T/2 = 31.57
decay length 1/kappa = 38.10 bohr = 20.16 angstrom
k-points per decade ln10/(kappa a) = 17.54
T/(level spacing) per decade = 0.1167
theta = pi/2: measured rate = 0.0524974 1/bohr
band edge: m* = 0.40, sqrt(pi m* T) = 0.07090 1/bohr
band edge: measured rate = 0.07162 1/bohr
ladder: t2 = 0.025 Ha, w = 0.002 Ha, v = 0.4733, 0.2004 Ha bohr
ladder: pi T/v = 0.02655, 0.06272 1/bohr
ladder: roots Im k = 0.026423, 0.060335 1/bohr
ladder: measured = 0.026423, branch point = 0.015983 1/bohr
potential: V1 = 0.05 Ha, mu = 0.08 Ha, vF = 0.38524 Ha bohr
potential: kappa = 0.032502, pi T/vF = 0.032619 1/bohr
potential N = 20: direct = 1.242426e-05 Ha/cell
potential N = 20: formula = 1.242426e-05 Ha/cell
chain N = 40, theta = 0: L = 200 bohr, spacing vF dk = 0.01498 Ha
  pi T L/vF = 5.2693, kappa L = 5.2497
  exp(-kappa L) = 5.2489e-03, cos(L Re k*) = 0.8841
  envelope 4T/N exp(-kappa L) = 2.0996e-06 Ha/cell
  d_omega direct = 1.8594e-06 Ha/cell = 0.0506 meV/cell
  d_omega pole = 1.8563e-06, linear band = 1.9170e-06 Ha/cell
  d_n direct = 3.7926e-04, pole = 3.7553e-04 electrons/cell
  T d_s direct = 8.0566e-06, pole = 8.0249e-06 Ha/cell
  chi_N = 3.6846 1/(Ha cell), mu shift = -1.0283e-04 Ha
  d_f = 1.8789e-06, d_n^2/(2 chi_N) = 1.9519e-08 Ha/cell
  T = 0 error = 4.1089e-05, bound = 6.2435e-05 Ha/cell
bias of omega = -8.8058e-05, -pi T^2 a/(6 vF) = -8.7821e-05 Ha/cell
bias of omega + Ts/2 = 2.448e-07, T^4 term = 2.305e-07 Ha/cell
tolerance = 1e-06 Ha/cell
T = 0.002 Ha: kappa = 0.01316, pi T/vF = 0.01317 1/bohr, N = 72
  bias omega = -2.197e-05, bias omega + Ts/2 = 1.461e-08 Ha/cell
T = 0.004 Ha: kappa = 0.02625, pi T/vF = 0.02635 1/bohr, N = 45
  bias omega = -8.806e-05, bias omega + Ts/2 = 2.448e-07 Ha/cell
T = 0.008 Ha: kappa = 0.05194, pi T/vF = 0.05269 1/bohr, N = 28
  bias omega = -3.555e-04, bias omega + Ts/2 = 4.905e-06 Ha/cell
ALL CHECKS PASSED
```
